**Orthogonality and back-coupling of 6j symbols from recoupling three angular momenta**

Three angular momenta j1, j2, j3 with total J can be coupled through the pair momenta j12, j23 or j13, and 6j symbols give the overlaps between these schemes. Unitarity of the overlaps gives the orthogonality relation, and composing them gives Racah's back-coupling rule with the sign (-1)^(j12+j13+j23). The program builds the coupled states from ladder operators and takes the 6j values from sympy's separate algebraic formula. It asserts the exchange sign, independence of the overlaps from M, unitarity, composition, the three phase formulas and both sum rules. The scan covers 180 sets with j1, j2, j3 up to 3/2, and all errors are below 1e-10. For j1 = 1, j2 = 3/2, j3 = 2, J = 5/2, the output shows the recoupling matrices and the sums term by term, including a back-coupling sum equal to -sqrt(105)/420. For three spins 1/2 it shows that dropping the alternating sign gives 1 instead of the correct -1/2.

## Numerical check

```python
"""Orthogonality and back-coupling of Racah 6j symbols.

Three angular momenta j1, j2, j3 are coupled to total J in three schemes:
  A: (j1 j2)j12 with j3,  B: j1 with (j2 j3)j23,  C: (j1 j3)j13 with j2.
Results under test, with {a b c; d e f} a 6j symbol:
  orthogonality: sum_j12 (2 j12+1)(2 j23+1) {j1 j2 j12; j3 J j23}
                 {j1 j2 j12; j3 J j23'} = delta(j23, j23')
  back-coupling: sum_j13 (-1)^(j12+j13+j23) (2 j13+1)
                 {j2 j1 j12; j3 J j13} {j1 j3 j13; j2 J j23}
                 = {j1 j2 j12; j3 J j23}
States are built from ladder operators; 6j values come from sympy's closed
algebraic sum. In the code every angular momentum is stored as twice its value.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from sympy import Rational, simplify
from sympy.physics.wigner import wigner_6j


@lru_cache(maxsize=None)
def sixj(a, b, c, d, e, f):
    return wigner_6j(*[Rational(x, 2) for x in (a, b, c, d, e, f)])


def sign(twice_exponent):
    assert twice_exponent % 2 == 0
    return -1 if (twice_exponent // 2) % 2 else 1


def common(a, b, c, d):
    """Labels x that satisfy both triads (a b x) and (c d x)."""
    return list(range(max(abs(a - b), abs(c - d)), min(a + b, c + d) + 1, 2))


def lowering(a):
    """Matrix of J_minus; index i stands for m = j - i."""
    j = a / 2
    matrix = np.zeros((a + 1, a + 1))
    for i in range(a):
        m = j - i
        matrix[i + 1, i] = np.sqrt(j * (j + 1) - m * (m - 1))
    return matrix


@lru_cache(maxsize=None)
def coupling(a, b, c):
    """Coupling coefficients [m_a, m_b, M] from ladder operators."""
    ja, jb, jc = a / 2, b / 2, c / 2
    n = (a + b - c) // 2
    state = np.zeros((a + 1, b + 1))
    state[0, n] = 1.0  # positive sign at m_a = j_a
    for i in range(n):  # J_plus annihilates the highest state
        ma, mb = ja - i, jb - (n - i)
        ratio = (jb - mb) * (jb + mb + 1) / ((ja + ma) * (ja - ma + 1))
        state[i + 1, n - i - 1] = -state[i, n - i] * np.sqrt(ratio)
    state /= np.linalg.norm(state)
    result = [state]
    low_a, low_b = lowering(a), lowering(b)
    for i in range(c):
        M = jc - i
        state = (low_a @ state + state @ low_b.T)
        state = state / np.sqrt(jc * (jc + 1) - M * (M - 1))
        result.append(state)
    return np.stack(result, axis=-1)


def schemes(j1, j2, j3, J):
    """Labels and state tensors [m1, m2, m3, M] of the three schemes."""
    l12, l23, l13 = (common(j1, j2, j3, J), common(j2, j3, j1, J),
                     common(j1, j3, j2, J))
    A = [np.einsum('abp,pcM->abcM', coupling(j1, j2, x), coupling(x, j3, J))
         for x in l12]
    B = [np.einsum('bcp,apM->abcM', coupling(j2, j3, x), coupling(j1, x, J))
         for x in l23]
    C = [np.einsum('acp,pbM->abcM', coupling(j1, j3, x), coupling(x, j2, J))
         for x in l13]
    return l12, l23, l13, A, B, C


def overlaps(left, right):
    """Recoupling matrix, and its largest departure from r * identity in M."""
    matrix = np.zeros((len(left), len(right)))
    fault = 0.0
    for i, u in enumerate(left):
        for k, v in enumerate(right):
            block = np.tensordot(u, v, axes=([0, 1, 2], [0, 1, 2]))
            matrix[i, k] = block[0, 0]
            fault = max(fault, np.abs(
                block - block[0, 0] * np.eye(len(block))).max())
    return matrix, fault


def back_terms(j1, j2, j3, J, j12, j23):
    """Label, sign, weight and both 6j symbols of each back-coupling term."""
    return [(x, sign(j12 + x + j23), x + 1,
             sixj(j2, j1, j12, j3, J, x), sixj(j1, j3, x, j2, J, j23))
            for x in common(j1, j3, j2, J)]


def check(j1, j2, j3, J):
    """Return largest errors: states, phase formulas, orthogonality, back."""
    l12, l23, l13, A, B, C = schemes(j1, j2, j3, J)
    assert len(l12) == len(l23) == len(l13)
    if not l12:
        return None
    AB, e1 = overlaps(A, B)
    AC, e2 = overlaps(A, C)
    CB, e3 = overlaps(C, B)
    one = np.eye(len(l12))
    state_error = max([e1, e2, e3, np.abs(AC @ CB - AB).max()]
                      + [np.abs(R @ R.T - one).max() for R in (AB, AC, CB)])
    total = sign(j1 + j2 + j3 + J)
    fAB = np.array([[total * np.sqrt((x + 1) * (y + 1))
                     * float(sixj(j1, j2, x, j3, J, y))
                     for y in l23] for x in l12])
    fAC = np.array([[sign(j2 + j3 + x + z) * np.sqrt((x + 1) * (z + 1))
                     * float(sixj(j2, j1, x, j3, J, z))
                     for z in l13] for x in l12])
    fCB = np.array([[sign(j2 + j3 - y) * total * np.sqrt((z + 1) * (y + 1))
                     * float(sixj(j1, j3, z, j2, J, y))
                     for y in l23] for z in l13])
    formula_error = max(np.abs(AB - fAB).max(), np.abs(AC - fAC).max(),
                        np.abs(CB - fCB).max())
    orth_error = back_error = 0.0
    for y in l23:
        for yy in l23:
            value = sum((x + 1) * (y + 1) * float(sixj(j1, j2, x, j3, J, y))
                        * float(sixj(j1, j2, x, j3, J, yy)) for x in l12)
            orth_error = max(orth_error, abs(value - (y == yy)))
        for x in l12:
            value = sum(s * w * float(p) * float(q) for _, s, w, p, q
                        in back_terms(j1, j2, j3, J, x, y))
            back_error = max(back_error, abs(
                value - float(sixj(j1, j2, x, j3, J, y))))
    return state_error, formula_error, orth_error, back_error


# Exchange of the two members of a coupled pair
exchange_error = 0.0
for a, b in product(range(5), repeat=2):
    for c in range(abs(a - b), a + b + 1, 2):
        swapped = coupling(b, a, c).transpose(1, 0, 2)
        exchange_error = max(exchange_error, np.abs(
            coupling(a, b, c) - sign(a + b - c) * swapped).max())
assert exchange_error < 1e-11

# Scan of all j1, j2, j3 up to 3/2 and every J
errors = []
for a, b, c in product(range(4), repeat=3):
    for total_J in range((a + b + c) % 2, a + b + c + 1, 2):
        found = check(a, b, c, total_J)
        if found is not None:
            errors.append(found)
worst = np.max(errors, axis=0)
assert np.all(worst < 1e-10)

# Worked example
j1, j2, j3, J = 2, 3, 4, 5
assert max(check(j1, j2, j3, J)) < 1e-10
l12, l23, l13, A, B, C = schemes(j1, j2, j3, J)


def half(x):
    return str(Rational(x, 2))


print("All quantities dimensionless; momenta in units of hbar")
print("j1, j2, j3, J =", ", ".join(half(x) for x in (j1, j2, j3, J)))
print("phase (-1)^(j1+j2+j3+J) =", sign(j1 + j2 + j3 + J))
for name, rows, cols, left, right in (
        ("<A|B>: rows j12, columns j23", l12, l23, A, B),
        ("<A|C>: rows j12, columns j13", l12, l13, A, C),
        ("<C|B>: rows j13, columns j23", l13, l23, C, B)):
    print(name, "=", ", ".join(half(x) for x in cols))
    for label, row in zip(rows, overlaps(left, right)[0]):
        print(f"  {half(label):>3}:", " ".join(f"{v:10.6f}" for v in row))

for y, yy in ((7, 7), (7, 3)):
    print(f"Orthogonality terms, j23={half(y)}, j23'={half(yy)}:")
    exact_sum = 0
    for x in l12:
        p, q = sixj(j1, j2, x, j3, J, y), sixj(j1, j2, x, j3, J, yy)
        term = (x + 1) * (y + 1) * p * q
        exact_sum += term
        print(f"  j12={half(x)}: 6j={p}, 6j'={q}, term={float(term):.6f}")
    exact_sum = simplify(exact_sum)
    assert exact_sum == (1 if y == yy else 0)
    print("  exact sum =", exact_sum)

forbidden = 1
assert forbidden not in l23
forbidden_sum = sum((x + 1) * (forbidden + 1)
                    * sixj(j1, j2, x, j3, J, forbidden)**2 for x in l12)
assert forbidden_sum == 0
print(f"Forbidden j23=j23'={half(forbidden)}: sum =", forbidden_sum)

x12, y23 = 5, 7
print(f"Back-coupling terms, j12={half(x12)}, j23={half(y23)}:")
back_sum = 0
for z, s, w, p, q in back_terms(j1, j2, j3, J, x12, y23):
    term = s * w * p * q
    back_sum += term
    print(f"  j13={half(z)}: sign={s:+d}, weight={w}, "
          f"first 6j={p}, second 6j={q}")
    print(f"    term={float(term):.8f}")
direct = sixj(j1, j2, x12, j3, J, y23)
assert simplify(back_sum - direct) == 0
print(f"  sum = {simplify(back_sum)} = {float(back_sum):.8f}")
print(f"  direct 6j = {direct} = {float(direct):.8f}")

# Three spins 1/2 with J = 1/2: the alternating sign cannot be dropped
spin_terms = back_terms(1, 1, 1, 1, 0, 0)
signed = sum(s * w * p * q for _, s, w, p, q in spin_terms)
unsigned = sum(w * p * q for _, s, w, p, q in spin_terms)
spin_direct = sixj(1, 1, 0, 1, 1, 0)
assert signed == spin_direct and unsigned != spin_direct
print("Three spins 1/2, J=1/2, j12=j23=0:")
for z, s, w, p, q in spin_terms:
    print(f"  j13={half(z)}: sign={s:+d}, weight={w}, 6j={p}, 6j={q}")
print(f"  signed sum={signed}, unsigned sum={unsigned}, direct={spin_direct}")

print("Scan: number of (j1,j2,j3,J) sets =", len(errors))
print("Scan: all errors below 1e-10:", bool(np.all(worst < 1e-10)))
print("success")
```

Output:

```
All quantities dimensionless; momenta in units of hbar
j1, j2, j3, J = 1, 3/2, 2, 5/2
phase (-1)^(j1+j2+j3+J) = -1
<A|B>: rows j12, columns j23 = 3/2, 5/2, 7/2
  1/2:   0.258199  -0.516398   0.816497
  3/2:  -0.611010   0.567367   0.552052
  5/2:   0.748331   0.641427   0.169031
<A|C>: rows j12, columns j13 = 1, 2, 3
  1/2:   0.547723   0.623610   0.557773
  3/2:   0.648074   0.105409  -0.754247
  5/2:   0.529150  -0.774597   0.346410
<C|B>: rows j13, columns j23 = 3/2, 5/2, 7/2
    1:   0.141421   0.424264   0.894427
    2:  -0.483046  -0.759072   0.436436
    3:   0.864099  -0.493771   0.097590
Orthogonality terms, j23=7/2, j23'=7/2:
  j12=1/2: 6j=-sqrt(6)/12, 6j'=-sqrt(6)/12, term=0.666667
  j12=3/2: 6j=-sqrt(105)/105, 6j'=-sqrt(105)/105, term=0.304762
  j12=5/2: 6j=-sqrt(105)/420, 6j'=-sqrt(105)/420, term=0.028571
  exact sum = 1
Orthogonality terms, j23=7/2, j23'=3/2:
  j12=1/2: 6j=-sqrt(6)/12, 6j'=-sqrt(30)/60, term=0.298142
  j12=3/2: 6j=-sqrt(105)/105, 6j'=sqrt(21)/30, term=-0.477028
  j12=5/2: 6j=-sqrt(105)/420, 6j'=-sqrt(21)/30, term=0.178885
  exact sum = 0
Forbidden j23=j23'=1/2: sum = 0
Back-coupling terms, j12=5/2, j23=7/2:
  j13=1: sign=-1, weight=3, first 6j=-sqrt(14)/30, second 6j=-sqrt(30)/30
    term=-0.06831301
  j13=2: sign=+1, weight=5, first 6j=-sqrt(2)/10, second 6j=-sqrt(210)/210
    term=0.04879500
  j13=3: sign=-1, weight=7, first 6j=-sqrt(14)/70, second 6j=-sqrt(30)/420
    term=-0.00487950
  sum = -sqrt(105)/420 = -0.02439750
  direct 6j = -sqrt(105)/420 = -0.02439750
Three spins 1/2, J=1/2, j12=j23=0:
  j13=0: sign=+1, weight=1, 6j=-1/2, 6j=-1/2
  j13=1: sign=-1, weight=3, 6j=1/2, 6j=1/2
  signed sum=-1/2, unsigned sum=1, direct=-1/2
Scan: number of (j1,j2,j3,J) sets = 180
Scan: all errors below 1e-10: True
success
```
